\section*{Rode's iteration for electron mobility in GaAs}

\section{Definitions and conventions}

Electrons of density $n$ occupy an isotropic parabolic band, $E=\hbar^2k^2/2m$, with speed $v=\hbar k/m$. A weak field $\mathcal E$ exerts a force of magnitude $F=e\mathcal E$, and $x$ is the cosine of the angle between $\mathbf k$ and this force. The distribution is
\begin{equation}
f(E)+g(E)\,x ,\qquad |g|\ll f ,
\end{equation}
where $f$ is the Fermi function. Polar-optical phonons have one energy $\hbar\omega$ and stay in equilibrium with occupation $N=1/(e^{\hbar\omega/k_BT}-1)$. Subscripts $\pm$ mark quantities at $E\pm\hbar\omega$. Collisions follow the golden rule, and electron--electron collisions are left out.

The drift velocity is the average of $vx$. Since $x^2$ averages to $1/3$ over directions, the mobility is
\begin{equation}
\mu=\frac{e}{3F}\,\frac{\int v\,g\,k^2dk}{\int f\,k^2dk}.
\label{mu}
\end{equation}
Lengths, energies and mobilities are in nm, eV or meV, and cm$^2$/Vs.

\section{The linearised equation}

Consider a state $\mathbf k$ and a partner $\mathbf k'$ higher by $\hbar\omega$. Apart from a symmetric kernel, the net flow into $\mathbf k$ is $(N+1)f'(1-f)-Nf(1-f')$. Replace $f$ by $f+gx$ and $f'$ by $f'+g'x'$. The zeroth order vanishes in equilibrium, and the first order is
\begin{align}
&g'x'[(N+1)(1-f)+Nf]-gx[(N+1)f'+N(1-f')]\nonumber\\
&\quad=(N+1-f)\,g'x'-(N+f')\,gx .
\end{align}
For a partner lower by $\hbar\omega$, the flow $Nf'(1-f)-(N+1)f(1-f')$ gives in the same way $(N+f)g'x'-(N+1-f')gx$.

Let $X$ be the cosine of the scattering angle. Averaging $x'$ over the azimuth around $\mathbf k$ leaves $x'\to xX$. Let $\lambda_\pm$ be the total rates from $E$ to $E\pm\hbar\omega$ without occupation factors, and $c_\pm$ the corresponding mean values of $X$. The collision term is then $x(S_{\rm in}-S_{\rm out}g)$ with
\begin{align}
S_{\rm out}&=(N+f_+)\lambda_++(N+1-f_-)\lambda_- ,\\
S_{\rm in}&=(N+1-f)\lambda_+c_+g_++(N+f)\lambda_-c_-g_- .
\end{align}
Below $E=\hbar\omega$ the terms with $\lambda_-$ are absent. Elastic scattering has out-rate $\nu_{\rm out}$ and in-rate $\nu_{\rm in}=\nu_{\rm out}\langle X\rangle$, and its Pauli factors cancel. It adds $-(\nu_{\rm out}-\nu_{\rm in})g\equiv-\nu_{\rm el}g$.

In the steady state the force term $(F/\hbar)x\,\partial f/\partial k=Fvx\,\partial f/\partial E$ equals the collision term. Solving for the $g$ that multiplies the loss rate gives Rode's iteration:
\begin{equation}
g_{\rm new}=\frac{S_{\rm in}[g]-Fv\,\partial f/\partial E}{S_{\rm out}+\nu_{\rm el}} .
\label{rode}
\end{equation}
Because $\partial f/\partial E<0$, the drive is positive: electrons drift along the force.

\section{Polar scattering rates}

The squared Fr\"ohlich matrix element, without occupation factor, is $e^2\hbar\omega\kappa/(2\varepsilon_0Vq^2)$, where $\kappa=1/\varepsilon_\infty-1/\varepsilon_s$, $V$ is the volume and $q$ the wavenumber transfer. Energy conservation fixes $k'$, and $k'^2dk'=(mk'/\hbar^2)\,dE'$. A squared matrix element $M^2(q)$ therefore gives the rate
\begin{equation}
\frac{V}{8\pi^3}\,2\pi\,\frac{2\pi}{\hbar}\,\frac{mk'}{\hbar^2}\int_{-1}^{1}M^2dX
=\frac{mk'}{2\pi\hbar^3}\int_{-1}^{1}VM^2\,dX .
\label{golden}
\end{equation}
Write $q^2=2kk'(\beta-X)$ with $\beta=(k^2+k'^2)/2kk'$, and define
\begin{equation}
L=\ln\frac{k+k'}{|k-k'|}=\frac12\ln\frac{\beta+1}{\beta-1}.
\end{equation}
Then $\int dX/(\beta-X)=2L$ and $\int X\,dX/(\beta-X)=2\beta L-2$, so that
\begin{equation}
\lambda=\frac{e^2\omega\kappa}{4\pi\varepsilon_0\hbar v}\,L,
\qquad c=\beta-\frac1L .
\label{rates}
\end{equation}
The weight $1/(\beta-X)$ grows with $X$, hence $0<c<1$ for finite $k,k'>0$: polar scattering favours forward directions.

For emission at $E=60$ meV with $\hbar\omega=36$ meV, the final energy is 24 meV. Then $\beta=84/(2\sqrt{60\cdot24})=1.107$ and $L=1.491$, so $c=1.107-0.671=0.436$. The rate factor is $\lambda_-=4.52$ ps$^{-1}$. A golden-rule integral with a narrow Gaussian in place of the delta function reproduces both values within $2\times10^{-5}$.

\section{Convergence and error bounds}

Set $g=f(1-f)\phi$. In equilibrium $(N+1)f_+(1-f)=Nf(1-f_+)$. Cancelling $Nff_+$ on both sides leaves
\begin{equation}
f_+(N+1-f)=Nf .
\label{db}
\end{equation}
Expanding the products gives $(1-f)(N+f_+)-N(1-f_+)=f_+(N+1-f)-Nf$, which vanishes by (\ref{db}). Hence there is a second form, $N(1-f_+)=(1-f)(N+f_+)$. The two together yield
\begin{equation}
(N+1-f)f_+(1-f_+)=Nf(1-f_+)=f(1-f)(N+f_+).
\end{equation}
The same relations for the pair $(E-\hbar\omega,E)$ give $(N+f)f_-(1-f_-)=f(1-f)(N+1-f_-)$. With $R_+=(N+f_+)\lambda_+$, $R_-=(N+1-f_-)\lambda_-$ and $-\partial f/\partial E=f(1-f)/k_BT$, equation (\ref{rode}) becomes
\begin{equation}
\phi_{\rm new}=\frac{Fv/k_BT+R_+c_+\phi_++R_-c_-\phi_-}{R_++R_-+\nu_{\rm el}} .
\label{phi}
\end{equation}
The coefficients of $\phi_\pm$ are those of the loss rate, reduced by the mean cosines. Subtracting two successive steps shows that the largest change of $\phi$ shrinks at least by
\begin{equation}
\rho=\max_E\frac{R_+c_++R_-c_-}{R_++R_-+\nu_{\rm el}} .
\end{equation}
On a finite energy range $\rho<1$, so the iteration converges to a unique solution from any start. Summing the remaining geometric series bounds the error:
\begin{equation}
\max|\phi-\phi_n|\le\frac{\rho}{1-\rho}\max|\phi_n-\phi_{n-1}| .
\label{bound}
\end{equation}
For polar scattering alone on an unbounded range, $k'/k\to1$ as $E\to\infty$, hence $c\to1$ and this uniform bound is lost. The finite cutoff is then part of the statement.

Starting from $g=0$, every term in (\ref{phi}) is non-negative, so the iterates and their mobilities rise monotonically. They also have a kinetic meaning. For non-degenerate electrons, each application of the in-scattering term follows the electron through one more collision. If elastic collisions are isotropic, or are kept as separate in- and out-terms, iterate $n$ contains the displacement of the first $n$ free flights, correlated with the initial velocity. Anisotropic elastic scattering absorbed into $\nu_{\rm el}$ loses this flight count but not the converged answer.

\section{Discretisation and algorithm}

A phonon connects only energies that differ by $\hbar\omega$. With
\begin{equation}
E=\hbar\omega(t^2+r),\quad 0<t<1,\quad r=0,1,2,\ldots,\quad dE=2\hbar\omega t\,dt ,
\end{equation}
each $t$ defines an independent ladder, and no interpolation is needed. The variable $t$ also removes the square roots at $E=0$ and at the emission threshold. For example, $k\propto t$ on the lowest rung, and just above threshold $k'\propto t$. Gauss--Legendre quadrature in $t$ therefore sees smooth functions.

\begin{enumerate}
\item Choose Gauss nodes $t_j$ and enough rungs to exceed $30k_BT$. Find the chemical potential from $n$.
\item Tabulate $\lambda_\pm$, $c_\pm$ and $\nu_{\rm el}$ at every node.
\item Set $g=0$. Apply (\ref{rode}), taking $g_\pm$ from neighbouring rungs.
\item Stop when the largest relative change of $g$ is below a tolerance, and use (\ref{bound}) to turn a change of $\phi$ into an error.
\item Evaluate (\ref{mu}).
\end{enumerate}

On one ladder, (\ref{phi}) is a tridiagonal linear system and can be solved directly. For the example below, the direct mobility agrees with the iterated one within a relative $10^{-9}$. With electron and impurity densities both raised to $10^{18}$ cm$^{-3}$, they agree within $10^{-8}$. Reducing the nodes from 40 to 24 changes the example's mobility by less than $10^{-5}$. These are numerical errors, far smaller than the model errors found below.

\section{The elastic limits}

If polar scattering is removed and $\nu_{\rm el}$ is inserted from the start, (\ref{rode}) gives $g=-Fv(\partial f/\partial E)/\nu_{\rm el}$ in one step. That confirms little, since the relaxation time was put in by hand. A more searching check keeps the in-scattering separate:
\begin{equation}
g_{\rm new}=\frac{d+\nu_{\rm in}g}{\nu_{\rm out}},\qquad d=-Fv\frac{\partial f}{\partial E}.
\end{equation}
Starting from zero, this is a geometric series:
\begin{equation}
g=\frac{d}{\nu_{\rm out}}\sum_{j=0}^{\infty}\left(\frac{\nu_{\rm in}}{\nu_{\rm out}}\right)^j
=\frac{d}{\nu_{\rm out}-\nu_{\rm in}} .
\end{equation}
The relaxation time is thus $\tau=1/(\nu_{\rm out}-\nu_{\rm in})$.

\subsection{Screened impurities}

For impurity density $N_I$ and inverse screening length $q_s$, the summed squared matrix element is $VM^2=N_I(e^2/\varepsilon_0\varepsilon_s)^2/(q^2+q_s^2)^2$. Put $B=N_I(e^2/\varepsilon_0\varepsilon_s)^2mk/2\pi\hbar^3$, $b=4k^2/q_s^2$ and $z=q_s^2+2k^2(1-X)$. Equation (\ref{golden}) gives
\begin{align}
\nu_{\rm out}&=\frac{B}{2k^2}\int_{q_s^2}^{q_s^2+4k^2}\frac{dz}{z^2}
=\frac{2B}{q_s^4(1+b)},\\
\nu_{\rm el}&=\frac{B}{4k^4}\int_{q_s^2}^{q_s^2+4k^2}\frac{z-q_s^2}{z^2}\,dz
=\frac{B}{4k^4}\left[\ln(1+b)-\frac{b}{1+b}\right].
\end{align}
Their ratio is the convergence gap:
\begin{equation}
1-\langle X\rangle=\frac{\nu_{\rm el}}{\nu_{\rm out}}
=\frac{2(1+b)}{b^2}\left[\ln(1+b)-\frac{b}{1+b}\right].
\end{equation}
At 80 meV and a screening length of 43.1 nm, $b\approx1.05\times10^3$ and the gap is about 0.011. It is smaller still at higher energy. The separate iteration needed 12736 steps to reduce the relative change below $10^{-11}$ at all energies up to the cutoff of 0.86 eV, where the gap is 0.0015. The count is set by this cutoff; at 80 meV about 1800 steps suffice. Its mobility, 182976 cm$^2$/Vs, agrees with direct integration of the relaxation-time formula within $2\times10^{-6}$. Absorbing elastic in-scattering into $\nu_{\rm el}$ gives the same solution without this slow series.

\subsection{Acoustic phonons}

Treated as elastic, with absorption and emission added, acoustic phonons have $VM^2=D^2k_BT/C_l$, where $D$ is the deformation potential and $C_l$ the longitudinal stiffness. Scattering is isotropic, so $\nu_{\rm in}=0$ and $1/\tau=mkD^2k_BT/\pi\hbar^3C_l$. The free path $v\tau=\pi\hbar^4C_l/(m^2D^2k_BT)$ does not depend on energy. For Boltzmann statistics, $\mu=(e/3k_BT)\langle v^2\tau\rangle$ and $\langle v\rangle=\sqrt{8k_BT/\pi m}$, hence
\begin{equation}
\mu=\frac{2\sqrt{2\pi}\,e\hbar^4C_l}{3m^{5/2}D^2(k_BT)^{3/2}} .
\end{equation}
Formula and iteration both give 150248 cm$^2$/Vs for the parameters below.

\subsection{Polar phonons of vanishing energy}

The inelastic part of the algorithm has its own elastic limit. As $\hbar\omega\to0$ at fixed $\kappa$ and $T$, $2N+1\to2k_BT/\hbar\omega$. Absorption and emission together then have $VM^2=e^2\kappa k_BT/\varepsilon_0q^2$. With $q^2=2k^2(1-X)$, the integral of $(1-X)/q^2$ over $X$ is $1/k^2$, and
\begin{equation}
\frac1\tau=\frac{me^2\kappa k_BT}{2\pi\varepsilon_0\hbar^3k},
\qquad \tau=\frac{2\pi\varepsilon_0\hbar^2}{e^2\kappa k_BT}\,v .
\end{equation}
The Maxwell average $\langle v^3\rangle=(4/\sqrt\pi)(2k_BT/m)^{3/2}$ gives
\begin{equation}
\mu=\frac{e}{3k_BT}\langle v^2\tau\rangle
=\frac{16\sqrt{2\pi}\,\varepsilon_0\hbar^2}{3e\kappa m^{3/2}\sqrt{k_BT}} .
\end{equation}
Its value here is 5952.7 cm$^2$/Vs. The full polar iteration gives 5930.8, 5945.0 and 5950.3 for phonon energies $k_BT/10$, $k_BT/20$ and $k_BT/40$. The relative deviation falls from 0.37\% to 0.13\% and 0.04\%. Each of these two halvings of the phonon energy reduces it by a factor of about three.

\section{Lightly doped GaAs at 300 K}

The parameters are rough typical values: $m=0.067m_e$, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$, $D=7$ eV and $C_l=140$ GPa. Electron and ionised-impurity densities are both $10^{16}$ cm$^{-3}$. The phonon occupation is $N=0.331$.

Iterates 1, 2, 3, 5 and 10 give mobilities of 4545, 6183, 6976, 7468 and 7603 cm$^2$/Vs. The converged value is
\begin{equation}
\mu=7607\ {\rm cm^2/Vs}=0.761\ {\rm m^2/Vs}.
\end{equation}
The first iterate, which treats every polar collision as a complete loss of direction, is 40\% too low. The tenth is 0.05\% too low. The contraction factor is $\rho=0.695$, so the factor $\rho/(1-\rho)$ in (\ref{bound}) is 2.28. The maximum lies near 0.67 eV, above the L valleys and outside the range where the parabolic band describes GaAs; with a cutoff of 0.29 eV, $\rho=0.67$. The mobility error falls faster than this worst-case rate: from iterate 1 to iterate 2 it drops from 3062 to 1424, a factor of 0.47.

The effective time $\tau_{\rm eff}=k_BT\phi/(Fv)$ falls from 0.51 ps at 34 meV to 0.23 ps at 40 meV, because phonon emission opens at 36 meV. Its ratio to $1/(S_{\rm out}+\nu_{\rm el})$ is 1.4 at 20 meV and 1.9 at 80 meV. One constant correction to the loss rate would therefore not reproduce the solution.

The flight interpretation was tested by a random walk of equilibrium electrons, without impurities and with Boltzmann statistics. For 1, 2, 3 and 30 flights the iteration gives 5250, 7201, 8219 and 9073 cm$^2$/Vs. The walk gives $5244\pm5$, $7193\pm10$, $8199\pm15$ and $9004\pm60$, with one standard error quoted. All four lie low by roughly one standard error; they share the same walkers and are not independent.

\subsection{Relaxation-time shortcuts}

One shortcut assumes $\phi\propto v$ in the in-scattering term at each energy and uses the loss rate $S_{\rm out}+\nu_{\rm el}-\sum_\pm R_\pm c_\pm v_\pm/v$. It gives 8726 cm$^2$/Vs, 15\% too high.

Matthiessen's rule combines the separate polar, acoustic and impurity mobilities:
\begin{equation}
\left(\frac1{9665}+\frac1{149745}+\frac1{182976}\right)^{-1}=8650\ {\rm cm^2/Vs},
\end{equation}
which is 14\% too high. The sign follows from a variational principle. Write (\ref{phi}) as $A\phi=s$ with $s=Fv/k_BT$, and let $\langle a,b\rangle$ be the integral of $ab$ with weight $f(1-f)k^2dk$. Detailed balance makes $A$ symmetric, and the contraction makes it positive. The Cauchy--Schwarz inequality for any trial $\psi$ reads
\begin{equation}
\langle s,\psi\rangle^2=\langle\phi,A\psi\rangle^2
\le\langle\phi,A\phi\rangle\langle\psi,A\psi\rangle .
\end{equation}
Since $\mu\propto\langle s,\phi\rangle=\langle\phi,A\phi\rangle$, $1/\mu$ is proportional to the minimum of $\langle\psi,A\psi\rangle/\langle s,\psi\rangle^2$. The minimum for a sum of mechanisms cannot be below the sum of their separate minima. At fixed $f$ and screening, Matthiessen's rule thus cannot underestimate this mobility.

\section{Model errors and the real material}

Each change below is relative to 7607 cm$^2$/Vs, with the other inputs fixed.

\begin{itemize}
\item A Kane band with a 1.42 eV gap, the same band-edge mass and its Bloch overlaps lowers $\mu$ by 6\%. Its non-parabolicity, $1/E_g=0.70$ eV$^{-1}$, is somewhat above the usual GaAs value of about 0.61 eV$^{-1}$, which gives 5\%.
\item Piezoelectric scattering with a rough coupling $K=0.05$, using $VM^2=e^2K^2k_BTq^2/[\varepsilon_0\varepsilon_s(q^2+q_s^2)^2]$, lowers it by 2\%.
\item Static screening of the polar interaction raises it by 0.8\%. The plasmon energy, about 4 meV, is well below $\hbar\omega$, so static screening is a doubtful description of the response.
\item Boltzmann statistics change it by 0.1\%.
\item Very frequent electron--electron collisions would impose a drifted distribution, $\phi\propto v$ at all energies, with its amplitude fixed by total momentum balance. This trial function gives 6669 cm$^2$/Vs, 12\% lower.
\end{itemize}

The equilibrium population ratio of L to $\Gamma$ electrons is about $3\times10^{-4}$ for a 0.29 eV offset and an L density-of-states mass of $0.56m_e$, so intervalley transfer matters little at low field. The polaron coupling constant, 0.07, indicates weak coupling, but its correction to $\mu$ was not calculated.

The ansatz $f+gx$ takes the isotropic part to be the Fermi function. The collisions kept here never move an electron from one ladder to another, whereas the field does. The linear result therefore presumes that a process left out of the model, such as electron--electron or inelastic acoustic scattering, restores the equilibrium share of each ladder faster than the field disturbs it. If no such process acts, the ladder populations, relative to equilibrium, differ from one another by up to 12\% however weak the field, and the steady-state mobility is about 3\% lower (7360 against 7617 cm$^2$/Vs with Boltzmann statistics).

Field heating also limits the linear theory. For a Maxwellian at 330 K in a 300 K lattice, the mean polar energy loss, $\langle\hbar\omega[(N+1)\lambda_--N\lambda_+]\rangle$, is 11.1 meV/ps. Equating it to $e\mu\mathcal E^2$ with the low-field mobility gives
\begin{equation}
\mathcal E=\sqrt{\frac{0.01107\ {\rm eV/ps}}{e\,(7.607\times10^5\ {\rm nm^2/V\,ps})}}
=1.2\ {\rm kV/cm}.
\end{equation}
At this field the mean electron energy is already about 10\% above its equilibrium value. About a third of the excess is the kinetic energy of the drift, and without electron--electron collisions the distribution is not Maxwellian, so 330 K measures a mean energy and is not a true temperature.

Pure GaAs at room temperature has an electron mobility of roughly 8000--9000 cm$^2$/Vs. The value to compare with it is the model result without impurities, not the 7607 cm$^2$/Vs of the doped example. That result is 9073 cm$^2$/Vs for the parabolic band, and about 8250 cm$^2$/Vs once the Kane band and almost unscreened piezoelectric scattering are added. The model is thus in the right range; agreement at the level of a few per cent would not validate its rough parameters. Raising the temperature to 350 K at fixed density and material constants lowers the calculated mobility by 16\%, to 6378 cm$^2$/Vs. In compensated material the ionised-impurity density exceeds the electron density, which adds scattering not included here.

\section*{Computed values}
\begin{verbatim}
effective mass: 0.067 m_e
phonon energy: 36.0 meV
dielectric constant, high frequency: 10.9
dielectric constant, static: 12.9
deformation potential: 7.0 eV
longitudinal stiffness: 140 GPa
temperature: 300 K
electron = impurity density: 1.0e+16 cm^-3
phonon occupation N: 0.3306
chemical potential / kT: -3.765
screening length: 43.10 nm
emission rate factor at 60 meV: 4.5212 1/ps
mean cosine, emission at 60 meV: 0.4361
mobility, iterate 1: 4544.7 cm2/Vs
mobility, iterate 2: 6182.6 cm2/Vs
mobility, iterate 3: 6975.8 cm2/Vs
mobility, iterate 5: 7468.3 cm2/Vs
mobility, iterate 10: 7603.0 cm2/Vs
mobility, converged: 7606.7 cm2/Vs
iterations to 1e-12: 59
contraction bound rho: 0.6949
at 20 meV: effective time 0.4266 ps, inverse loss rate 0.3073 ps
at 34 meV: effective time 0.5141 ps, inverse loss rate 0.3546 ps
at 40 meV: effective time 0.2322 ps, inverse loss rate 0.1692 ps
at 80 meV: effective time 0.2074 ps, inverse loss rate 0.1103 ps
polar only: 9664.7 cm2/Vs
acoustic only: 149745 cm2/Vs
impurity only: 182976 cm2/Vs
Matthiessen estimate: 8649.6 cm2/Vs
momentum-loss relaxation time estimate: 8726.1 cm2/Vs
acoustic Boltzmann, iteration: 150247.96 cm2/Vs
acoustic Boltzmann, closed form: 150247.96 cm2/Vs
impurity, split iteration: 182976.22 cm2/Vs
impurity, relaxation-time integral: 182976.22 cm2/Vs
impurity, split iterations used: 12736
soft-phonon closed form: 5952.7 cm2/Vs
polar iteration, phonon energy kT/10: 5930.8 cm2/Vs
polar iteration, phonon energy kT/20: 5945.0 cm2/Vs
polar iteration, phonon energy kT/40: 5950.3 cm2/Vs
no impurities, 1 flights: Rode 5250, walk 5244 +- 5 cm2/Vs
no impurities, 2 flights: Rode 7201, walk 7193 +- 10 cm2/Vs
no impurities, 3 flights: Rode 8219, walk 8199 +- 15 cm2/Vs
no impurities, 30 flights: Rode 9073, walk 9004 +- 60 cm2/Vs
with Boltzmann statistics: 7616.9 cm2/Vs
with Kane band, gap 1.42 eV: 7164.4 cm2/Vs
with static polar screening: 7666.7 cm2/Vs
with piezoelectric K=0.05: 7428.0 cm2/Vs
drifted distribution (strong e-e): 6669.3 cm2/Vs
at 350 K: 6377.6 cm2/Vs
L valleys: offset 0.29 eV, DOS mass 0.56 m_e, population ratio 3.2e-04
mobility share above L offset: 5.0e-04
polaron coupling constant: 0.0716
plasmon energy: 4.35 meV
electrons at 330 K: loss 11.065 meV/ps, field 1.206 kV/cm
\end{verbatim}
